# Outer-Boundary Return and Shell Settings for Walk-on-Spheres Trap Capture

An electron has been released into a charge-storage film a few nanometres from an empty trap. It hops at random and may reach the trap, or it may wander off and never come back. A random-walk calculation of the capture probability must decide when a distant electron can be declared lost. If it stops too early, late returns are missed; if it waits for certainty, it never ends. The setting at issue is therefore the treatment of the outer boundary, together with two others: the thickness of the shell in which a walker counts as captured, and the number of walkers.

## The ideal problem

The trap is a sphere of radius \(a\) centred at \(\mathbf t\). It absorbs every carrier that touches it. The carrier diffuses isotropically, without drift, in unbounded three-dimensional space, starting at distance \(r_0>a\) from \(\mathbf t\). Let \(h(\mathbf x)\) be the probability of eventual capture from \(\mathbf x\).

Draw a sphere around \(\mathbf x\) that does not overlap the trap. The carrier must leave it before being captured, and by rotational symmetry its first exit point is uniform on the surface. Hence \(h(\mathbf x)\) is the average of \(h\) over that surface. A function with this mean-value property obeys \(\nabla^2h=0\).

To treat infinity safely, first add a concentric absorbing sphere of radius \(L\), where carriers are lost. With \(\rho=|\mathbf x-\mathbf t|\), Laplace's equation is \((\rho^2h')'=0\), so \(h=A+B/\rho\). The conditions \(h(a)=1\) and \(h(L)=0\) give
\[
h_L(\rho)=\frac{1/\rho-1/L}{1/a-1/L}=\frac a\rho\,\frac{L-\rho}{L-a}.
\]
This is the probability of capture before reaching \(L\). As \(L\) grows it rises to the probability of capture at any time,
\[
h(\mathbf x)=\frac{a}{|\mathbf x-\mathbf t|},\qquad h_{\rm start}=\frac a{r_0}.
\]

The finite-\(L\) formula also prices the simplest boundary setting, an absorbing outer sphere. Its relative deficit is
\[
1-\frac{L-r_0}{L-a}=\frac{r_0-a}{L-a}.
\]
For \(a=2\) nm and \(r_0=6\) nm, a deficit of 0.1% needs \(L\) near 4000 nm. The error falls only as \(1/L\), which is why a return rule is worth having.

## The walk and the return probability

Walk-on-spheres replaces the small steps of diffusion by jumps. From \(\mathbf x\), the walker moves to a uniformly random point on the sphere of radius \(|\mathbf x-\mathbf t|-a\) about \(\mathbf x\), the largest sphere that does not overlap the trap. This reproduces the exit-point distribution without a time step.

Now choose a bookkeeping sphere of radius \(b\) and centre \(\mathbf c\) that encloses the trap. It is not a physical surface, so jumps may cross it. When a walker lands at distance \(r>b\) from \(\mathbf c\), we need the probability that it ever returns to the sphere, and where.

Let \(\mu\) be the cosine of the angle, seen from \(\mathbf c\), between the walker at \(\mathbf x\) and a point \(\mathbf y\) on the sphere. A function that equals \(P_l(\mu)\) on the sphere, is harmonic outside and vanishes at infinity is \((b/r)^{l+1}P_l(\mu)\). A unit source concentrated at one point of the sphere has the expansion \(\sum_l(2l+1)P_l(\mu)/(4\pi b^2)\). Continuing each term outwards gives the return density per unit area:
\[
K=\frac1{4\pi b^2}\sum_{l=0}^\infty(2l+1)q^{l+1}P_l(\mu),\qquad q=\frac br.
\]

To sum the series, use \(G=\sum_l q^lP_l=(1-2q\mu+q^2)^{-1/2}\), for which \(\partial_qG=(\mu-q)G^3\). Then
\[
\sum_l(2l+1)q^lP_l=G+2q\,\partial_qG
=G^3\left[(1-2q\mu+q^2)+2q\mu-2q^2\right]=(1-q^2)G^3 .
\]
With \(s=|\mathbf x-\mathbf y|=r/G\), this becomes
\[
K=\frac{q(1-q^2)}{4\pi b^2}\frac{r^3}{s^3}
=\frac{r^2-b^2}{4\pi b\,s^3}.
\]
Only \(l=0\) survives integration over the sphere, so
\[
P_{\rm return}=\frac br .
\]
The \(l=1\) term gives \((b/r)^2\) for the cosine summed over returning walkers. Dividing by \(b/r\), the mean cosine given return is also \(b/r\).

For \(b=8\) nm and \(r=11\) nm, both quantities are 0.727. A direct simulation of 100,000 exterior walks, each jumping to the largest sphere outside the bookkeeping sphere and abandoned beyond \(10^4b\), gave a return fraction of 0.7275 and a mean cosine of 0.726.

## Drawing the return point

Given return, the density of \(\mu\) is \(2\pi b^2K\) divided by \(b/r\):
\[
f(\mu)=\frac{r(r^2-b^2)}{2(r^2+b^2-2rb\mu)^{3/2}}.
\]
Since \(s^2=r^2+b^2-2rb\mu\), we have \(d\mu=-s\,ds/(rb)\). At \(\mu=-1\), \(s=r+b\). The cumulative probability is therefore
\[
F(\mu)=\frac{r^2-b^2}{2b}\int_s^{r+b}\frac{ds'}{s'^2}
=\frac{r^2-b^2}{2b}\left(\frac1s-\frac1{r+b}\right).
\]
Set \(F=U\), with \(U\) uniform between 0 and 1, and solve:
\[
\frac1s=\frac{1}{r+b}+\frac{2bU}{r^2-b^2}
=\frac{r-b+2bU}{r^2-b^2},
\]
\[
s=\frac{r^2-b^2}{r-b+2bU},\qquad
\mu=\frac{r^2+b^2-s^2}{2rb}.
\]
The end values are right: \(U=0\) gives the far point, \(s=r+b\), and \(U=1\) the near point, \(s=r-b\). The angle around the axis is uniform.

The algorithm for each walker is then:

1. If \(r>b\), end the walk as an escape with probability \(1-b/r\). Otherwise place the walker at a return point drawn as above.
2. If its distance \(R\) from the trap centre is below \(a+\varepsilon\), end the walk as a capture and record \(R\).
3. Otherwise jump to the surface of the largest trap-free sphere and go back to the first item.

## What the shell does to the answer

The shell is needed because successive jumps approach the trap without landing on it in a finite number of steps. Its bias can be removed.

Follow \(h=a/|\mathbf x-\mathbf t|\) along the walk. A jump preserves its mean by the mean-value property. The return rule preserves it too: outside the bookkeeping sphere \(h\) is harmonic and vanishes at infinity, so \(\int K h\,dS=h(\mathbf x)\), and an escaped walker contributes zero.

The walk also ends with probability one. At each step the expected next value of \(h\), given the walk so far, equals its present value; a bounded random sequence with this property converges with probability one (the martingale convergence theorem). Yet while the gap exceeds \(\varepsilon\) and the walker starts its jumps inside the bookkeeping sphere, every jump has at least a fixed chance of changing \(h\) by a fixed amount. Such jumps cannot continue for ever. Because \(0\le h\le1\), the initial mean equals the final one:
\[
\frac a{r_0}=\mathbb E\!\left[\frac aR\,;\ \text{captured}\right].
\]
Counting each capture with weight \(a/R\) is thus unbiased for any shell that excludes the start and lies inside the bookkeeping sphere.

The raw fraction \(p_\varepsilon\) gives each capture weight one. Since \(a\le R\le a+\varepsilon\), the identity implies
\[
\frac{a}{a+\varepsilon}p_\varepsilon\le\frac a{r_0}\le p_\varepsilon
\quad\Longrightarrow\quad
\frac a{r_0}\le p_\varepsilon\le\frac{a+\varepsilon}{r_0}.
\]
The relative raw bias is at most \(\varepsilon/a\). With \(\varepsilon=0.5\) nm, 200,000 walkers gave a raw fraction of 0.375, between the bounds 0.333 and 0.417. The weighted value was 0.334.

## Choosing the settings

**Outer radius.** With the full return law, \(b\) does not enter the expected answer; it affects the cost. The sphere must enclose the trap and its shell, but it may be off-centre, and the start may lie outside it. In the extreme case \(b=a\), \(\mathbf c=\mathbf t\), the return probability is itself \(a/r_0\), and no walk is needed. The single sphere is thus a calibration case for an algorithm meant for less simple geometries. With several absorbers inside the sphere the return law is unchanged, because it concerns only the empty exterior. The weight \(a/R\), however, belongs to a single trap; with several, use the raw fraction and a thin shell.

**Return direction.** Suppose returning walkers were placed uniformly on the sphere. The average of \(1/|\mathbf y-\mathbf t|\) over a sphere enclosing \(\mathbf t\) is \(1/b\), as for the potential of a uniformly charged shell. One return event then has mean \((b/r)(a/b)=a/r\), instead of \(a/|\mathbf x-\mathbf t|\). These agree for a concentric trap and in general differ otherwise.

Put the trap 5 nm from \(\mathbf c\), with \(b=8\) nm, and start 6 nm beyond it on the same line, so \(r=11\) nm. The first uniform return already lowers the mean from \(2/6=0.333\) to \(2/11=0.182\). Complete walks gave 0.145 with uniform returns and 0.333 with the derived law.

**Discarding outside walkers.** For a concentric sphere with \(b=8\) nm, ending every walk that landed outside gave 0.155 instead of 0.333. This does not even represent an absorbing wall at 8 nm, for which \(h_L=(2/6)(2/6)=0.111\): the jump sphere can extend beyond 8 nm, so the diffusive path that a jump stands for may cross the outer sphere and still end inside it, and such a walker is not discarded. Limiting each jump by the outer sphere as well recovers 0.111.

**Shell thickness.** Near the trap its surface is almost flat. If the gap is \(d\), the jump changes the coordinate normal to the surface by an amount uniform between \(-d\) and \(d\), since any Cartesian coordinate is uniform on a sphere. The new gap is \(vd\), with \(v\) uniform on \((0,2)\), and
\[
\mathbb E[\ln v]=\frac12\int_0^2\ln v\,dv
=\frac12\Big[v\ln v-v\Big]_0^2=\ln2-1=-0.307.
\]
Dividing a small \(\varepsilon\) by \(Q\) requires the logarithm of the gap to fall by a further \(\ln Q\). The overshoot on entering the shell has the same distribution, relative to \(\varepsilon\), before and after the change. Walkers that reach the shell are a fraction \(a/r_0\) to leading order, so the added jumps per launched walker are
\[
\Delta n\simeq\frac a{r_0}\frac{\ln Q}{1-\ln2}.
\]
For \(a/r_0=1/3\) and \(Q=100\), this is \(0.333\times4.605/0.307=5.00\). Reducing \(\varepsilon\) from \(10^{-3}\) to \(10^{-5}\) nm raised the measured mean from 15.23 to 20.15 jumps, an increase of 4.92. A thin shell is cheap. For the raw fraction, choose \(\varepsilon/a\) well below the relative statistical error.

**Number of walkers.** Write \(p=a/r_0\) and let \(W\) be a walker's weight, zero for escape. Since \(0\le W\le1\), \(\mathbb E[W^2]\le\mathbb E[W]=p\), so the variance is at most \(p(1-p)\). For \(N\) walkers,
\[
\sigma_p\le\sqrt{\frac{p(1-p)}N},\qquad
\frac{\sigma_a}{a}\le\sqrt{\frac{1-p}{pN}},
\]
where the recovered radius is \(r_0\) times the weighted fraction. A 1% standard error at \(p=1/3\) needs at most \(2/(0.01)^2=20{,}000\) walkers. At large \(r_0\), the number required grows as \(r_0/a\).

## A nanocrystal in a gallium oxide film

Take a neutral metallic nanocrystal of radius 2 nm in a disordered Ga₂O₃ film at 300 K, with an electron starting 6 nm from its centre. The ideal probability is \(2/6=0.333\). With 200,000 walkers, a concentric sphere of radius 8 nm and \(\varepsilon=10^{-3}\) nm, the weighted fraction was 0.3340, with standard error at most 0.0011. The recovered radius is \(6\times0.3340=2.004\) nm, with standard error at most 0.0064 nm. That error describes sampling, not the physical model.

The following inputs are rough: relative permittivity 10, mobility 0.05 cm²/Vs, hop length 0.3 nm. With \(k_BT=0.02585\) eV, the Einstein relation gives \(D=0.05\times0.02585=1.29\times10^{-3}\) cm²/s. Each effect below is added alone to the ideal model unless stated.

**Electrostatic attraction.** An electron polarizes the metal. The image charge and its compensating charge at the centre give half the charge-potential product, because the polarization is induced. With \(n\) electrons already stored,
\[
U=\frac{e^2}{4\pi\epsilon}\left[\frac nr+\frac12\left(\frac a{r^2}-\frac a{r^2-a^2}\right)\right]
=\frac{e^2}{4\pi\epsilon}\left[\frac nr-\frac{a^3}{2r^2(r^2-a^2)}\right].
\]
Drift in this potential changes Laplace's equation to \(p''+2p'/r-U'p'/k_BT=0\), or \((r^2e^{-U/k_BT}p')'=0\). Integrating twice,
\[
p(r_0)=\frac{\int_{r_0}^{\infty}r^{-2}e^{U/k_BT}dr}{\int_a^{\infty}r^{-2}e^{U/k_BT}dr}.
\]
Quadrature gives 0.49 for \(n=0\), 46% above the ideal value, and 0.25 for \(n=1\). One stored electron thus halves the capture probability of the next. The classical image potential diverges at contact, but this hardly matters here: stopping its fall at −0.1 eV changes the \(n=0\) result by less than 0.01. The continuum treatment matters more, because the potential varies steeply within one hop. With 0.3 nm hops accepted by the Metropolis rule, the \(n=0\) value is about 0.47. These are therefore estimates of size.

**Electric field.** Take a uniform force \(eF\) along \(z\), ignoring the distortion of the field by the metal sphere, and put \(\kappa=eF/(2k_BT)\). The capture equation is \(\nabla^2p+2\kappa\,\partial_zp=0\). Substituting \(p=e^{-\kappa z}w\) cancels the first derivatives and leaves \(\nabla^2w=\kappa^2w\), with \(w=e^{\kappa a\cos\theta}\) on the trap. Expanding in modified spherical Bessel functions, with \(k_l\) decaying outwards,
\[
p=e^{-\kappa r\cos\theta}\sum_l(2l+1)i_l(\kappa a)
\frac{k_l(\kappa r)}{k_l(\kappa a)}P_l(\cos\theta).
\]
At 0.01 MV/cm the result is 0.34 for a start directly upstream and 0.28 directly downstream. At 1 MV/cm these become 0.74 and \(4\times10^{-8}\). The neglected distortion is not small at this field: adding the dipole field of the polarized metal sphere raises the upstream value to about 0.93. An electron also gains 0.03 eV over one 0.3 nm hop, more than \(k_BT\), so a constant mobility is doubtful there. The relevant scale is \(k_BT/(er_0)=0.043\) MV/cm; the ideal model needs a field well below it.

**Hops and tunnelling.** An isotropic hop of length \(\ell\) takes \(r\) to \(r'\), with \(r'^2=r^2+\ell^2+2r\ell\nu\) and \(\nu\) uniform on \((-1,1)\). Thus \(u=rp\) obeys \(u(r)=(2\ell)^{-1}\int_{r-\ell}^{r+\ell}u(r')dr'\), with \(p=1\) inside the trap. Solving this on a grid, with \(u\) constant far away, gives an effective radius of 1.91 nm and \(p=0.318\).

Tunnelling acts the other way. Let capture outside the surface have rate \(k=\nu_0e^{-\lambda x}\), \(x=r-a\), and write \(1-p=g/r\). Then \(g''=(k/D)g\), \(g(a)=0\). In the variable \(z=z_0e^{-\lambda x/2}\), \(z_0=(2/\lambda)\sqrt{\nu_0/D}\), the solutions are \(I_0(z)\) and \(K_0(z)\). Far away \(I_0\to1\) and \(K_0\to-\ln(z/2)-\gamma\), where \(\gamma\) is Euler's constant, so \(g\propto r-a_t\) with
\[
a_t=a+\frac2\lambda\left[\ln\frac{z_0}2+\gamma+\frac{K_0(z_0)}{I_0(z_0)}\right].
\]
A 1 eV barrier, mass \(0.3m_e\) and \(\nu_0=10^{13}\) s⁻¹ are rough choices. They give \(\lambda=2\sqrt{2mB}/\hbar=5.61\) nm⁻¹, where \(B\) is the barrier, \(a_t=2.37\) nm and \(p=0.39\). Both corrections concern the contact region and should not simply be added. The chosen mobility and hop length imply a hop rate \(6D/\ell^2=8.6\times10^{12}\) s⁻¹, close to \(\nu_0\), so these inputs describe almost barrier-free hopping. In a film with activated hops \(D\) is smaller, \(a_t\) grows logarithmically with \(\nu_0/D\), and the capture time below grows as \(1/D\).

**Film faces, neighbours and time.** Place trap and electron in the midplane of a 100 nm film with absorbing faces. Limiting each jump by the nearer of trap and face, 150,000 walks gave 0.315, with error 0.001. In the same film, again with absorbing faces, a square array in the midplane with \(10^{11}\) nanocrystals per cm², 31.6 nm apart, gave 0.310 for the original trap and 0.212 for all its neighbours together.

For capture by time \(t\) in unbounded space, \(rp\) obeys the one-dimensional diffusion equation with value \(a\) at \(r=a\), so
\[
p(t)=\frac a{r_0}\,\mathrm{erfc}\!\left(\frac{r_0-a}{\sqrt{4Dt}}\right).
\]
Ninety per cent of the eventual capture takes 3.9 ns. The approach is slow because late returns contribute. By then \(\sqrt{4Dt}=45\) nm, close to the 50 nm from midplane to face, so this unbounded-space time does not carry over unchanged to the 100 nm film.

The example is a thick, sparse film near flat band. A memory layer 10 nm thick, or one with \(10^{12}\) nanocrystals per cm² and hence neighbours about 10 nm apart, would need its own calculation with those boundaries included. A strong writing field also breaks the assumption of no drift: in the uniform-field estimate, 1 MV/cm moves the answer from one third to 0.74 for a start directly upstream and to nearly zero for one directly downstream. Even at flat band, the image estimate shows that 0.333 is a geometrical reference value, not a prediction for this nanocrystal. The return rule removes the error of a finite simulation region; it does not supply missing forces.
